# Saddle lowering at a circular low-barrier patch: disc and dipole: verification in Python

```python
"""
Result under test: lowering of the electron barrier at the saddle in front of
a circular low-barrier patch on a planar metal-semiconductor contact.
  R  patch radius (nm)            D  barrier deficit of the patch (eV)
  F  interface field (eV/nm)      g = F R / D, a saddle needs g < 1
  exact disc:   lowering = D [1 - (1 - g^(2/3))^(3/2)]
  point dipole: lowering = (3/2) D g^(2/3)
Electron energy is U = Phi - F z - D w, with w the unit disc potential and
z the distance from the metal. The lowering profile is L = F z + D w.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

R = 10.0
D = 0.4
field_MV_per_m = 5.0
F = field_MV_per_m * 1e6 * 1e-9

# ---------- potentials ----------
gl_x, gl_w = np.polynomial.legendre.leggauss(400)
angles = 2 * np.pi * np.arange(600) / 600


def disc_by_integral(rho, z, radius):
    """Unit disc potential from the half-space Poisson kernel."""
    r = 0.5 * radius * (gl_x + 1)
    weight = 0.5 * radius * gl_w * r * (2 * np.pi / 600)
    dist2 = (rho**2 + r[:, None]**2 + z**2
             - 2 * rho * r[:, None] * np.cos(angles)[None, :])
    return z / (2 * np.pi) * np.sum(weight[:, None] * dist2**-1.5)


def disc_axis(z, radius):
    return 1 - z / np.sqrt(z**2 + radius**2)


def dipole(rho, z, radius):
    return radius**2 * z / (2 * (rho**2 + z**2)**1.5)


def lowest(profile, lower, upper):
    """Position and value of the minimum of a lowering profile."""
    res = minimize_scalar(profile, bounds=(lower, upper), method="bounded",
                          options={"xatol": 1e-7})
    return res.x, res.fun


def disc_formula(radius, deficit, field):
    g_val = field * radius / deficit
    return deficit * (1 - (1 - g_val**(2 / 3))**1.5)


# ---------- the kernel solves the boundary-value problem ----------
X, Y, Z = sp.symbols("x y z", positive=True)
kernel = Z / (X**2 + Y**2 + Z**2)**sp.Rational(3, 2)
assert sp.simplify(sum(sp.diff(kernel, v, 2) for v in (X, Y, Z))) == 0
# At z = 0.1 nm the boundary value is approached to order z/R = 0.01.
assert abs(disc_by_integral(3.0, 0.1, R) - 1) < 0.015
assert abs(disc_by_integral(20.0, 0.1, R)) < 0.015
for z_test in (2.0, 8.0, 17.0, 60.0):
    assert abs(disc_by_integral(0, z_test, R) - disc_axis(z_test, R)) < 1e-9
# Far from the patch the correction to the dipole is of order (R/r)^2.
far_ratio = disc_by_integral(80.0, 150.0, R) / dipole(80.0, 150.0, R)
assert abs(far_ratio - 1) < 0.02

# ---------- saddle heights ----------
g = F * R / D
s = (D * R**2 / F)**(1 / 3)
z_disc = np.sqrt(s**2 - R**2)
low_disc = disc_formula(R, D, F)
z_dip = s
low_dip = 1.5 * D * g**(2 / 3)

for rad, deficit, field in ((R, D, F), (6.0, 0.3, 0.012), (15.0, 0.5, 0.02)):
    z_num, low_num = lowest(
        lambda z: field * z + deficit * disc_by_integral(0, z, rad), 1.0, 80.0)
    z_formula = np.sqrt((deficit * rad**2 / field)**(2 / 3) - rad**2)
    assert abs(z_num - z_formula) < 1e-3
    assert abs(low_num - disc_formula(rad, deficit, field)) < 1e-8
z_num, low_num = lowest(lambda z: F * z + D * dipole(0, z, R), 1.0, 80.0)
assert abs(z_num - z_dip) < 1e-3 and abs(low_num - low_dip) < 1e-9
assert abs(low_disc - 0.140) < 0.0005 and abs(low_dip - 0.150) < 0.0005

# Above the critical field the profile has no interior minimum.
F_crit = D / R
z_grid = np.linspace(0, 100, 20001)
for factor, interior in ((0.95, True), (1.05, False)):
    profile = factor * F_crit * z_grid + D * disc_axis(z_grid, R)
    assert (np.argmin(profile) > 0) == interior

# The axial dipole potential is the larger one, and the excess law holds.
assert np.all(dipole(0, z_grid[1:], R) > disc_axis(z_grid[1:], R))
g_small = 1e-3
F_small = g_small * D / R
_, a = lowest(lambda z: F_small * z + D * disc_axis(z, R), 1.0, 500.0)
_, b = lowest(lambda z: F_small * z + D * dipole(0, z, R), 1.0, 500.0)
assert abs((b - a) / (0.375 * D * g_small**(4 / 3)) - 1) < 0.01
excess_leading = 0.375 * D * g**(4 / 3)

# ---------- the point is the pass: plane bound and curvatures ----------
on_plane = [disc_by_integral(r, z_disc, R) for r in (0, 2, 5, 10, 20, 40, 80)]
assert np.all(np.diff(on_plane) < 0)
curv_z = -3 * F * z_disc / s**2
curv_r = -curv_z / 2
h = 0.2
w0 = disc_by_integral(0, z_disc, R)
fd_z = -D * (disc_by_integral(0, z_disc + h, R)
             + disc_by_integral(0, z_disc - h, R) - 2 * w0) / h**2
fd_r = -D * 2 * (disc_by_integral(h, z_disc, R) - w0) / h**2
assert abs(fd_z / curv_z - 1) < 2e-3 and abs(fd_r / curv_r - 1) < 2e-3

# ---------- setting: rough typical values for n-type silicon ----------
T = 300.0
eps_r = 11.7
m_light, m_heavy = 0.19, 0.98
bending = 0.65
breakdown_MV_per_m = 30.0
q = const.e
kT = const.k * T / q
eps = eps_r * const.epsilon_0
donors = eps * (F * 1e9)**2 / (2 * q * bending)          # m^-3
width = 2 * bending / F                                  # nm
slope = q * donors / eps * 1e-18                         # V/nm^2
assert abs(F - slope * width) < 1e-9
assert abs(quad(lambda z: F - slope * z, 0, width)[0] - bending) < 1e-9
m_dos = (m_heavy * m_light**2)**(1 / 3) * const.m_e
N_c = 12 * (2 * np.pi * m_dos * const.k * T / const.h**2)**1.5
barrier = bending + kT * np.log(N_c / donors)
mobile_ratio = N_c * np.exp(-(barrier - D) / kT) / donors
assert mobile_ratio < 0.01 and donors / N_c < 0.01
boltzmann_error = np.exp((low_dip - low_disc) / kT)

# ---------- falling field and image force ----------
_, low_bend = lowest(lambda z: F * z - slope * z**2 / 2
                     + D * disc_axis(z, R), 1.0, 60.0)
image = q / (16 * np.pi * eps) * 1e9                     # V nm
image_flat = np.sqrt(q * F * 1e9 / (4 * np.pi * eps))
_, flat_num = lowest(lambda z: F * z + image / z, 0.2, 30.0)
assert abs(flat_num - image_flat) < 1e-8
_, low_image = lowest(lambda z: F * z + D * disc_axis(z, R) + image / z,
                      5.0, 60.0)
_, pass_all = lowest(lambda z: F * z - slope * z**2 / 2
                     + D * disc_axis(z, R) + image / z, 5.0, 60.0)
_, flat_all = lowest(lambda z: F * z - slope * z**2 / 2 + image / z, 0.2, 30.0)
contrast = pass_all - flat_all

# ---------- random donors, each with its image in the metal ----------


def shell(r):
    """Squared donor potential on a shell about the saddle, lengths in z_s."""
    start = -1.0 if r <= 1 else -1.0 / r
    return quad(lambda mu: (1 - r / np.sqrt(r * r + 4 + 4 * r * mu))**2,
                start, 1.0)[0]


donor_integral = 2 * np.pi * (quad(shell, 0, 1)[0] + quad(shell, 1, np.inf)[0])
assert abs(donor_integral / (4 * np.pi) - 1) < 1e-4
scatter = 4 * image * np.sqrt(4 * np.pi * donors * 1e-27 * z_disc)
donors_near = 4 * np.pi / 3 * z_disc**3 * donors * 1e-27

# ---------- quantum factors of a harmonic saddle ----------
hbar2_over_m = const.hbar**2 / const.m_e / q * 1e18       # eV nm^2


def quantum(curvature, mass):
    return np.sqrt(hbar2_over_m * abs(curvature) / mass)


def tunnel_factor(energy):
    x = energy / (2 * kT)
    return x / np.sin(x)


def lateral_factor(energy):
    x = energy / (2 * kT)
    return x / np.sinh(x)


hw_z = quantum(curv_z, m_light)
hw_r = quantum(curv_r, m_light)
u = hw_z / kT
flux = quad(lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u)),
            -5, 60, points=[-1, 0, 1, 5], limit=300)[0]
assert abs(flux - tunnel_factor(hw_z)) < 1e-6
levels = (np.arange(2000) + 0.5) * hw_r / kT
assert abs(hw_r / kT * np.exp(-levels).sum() - lateral_factor(hw_r)) < 1e-9
factor_heavy = (tunnel_factor(quantum(curv_z, m_heavy))
                * lateral_factor(hw_r)**2)
factor_light = (tunnel_factor(hw_z) * lateral_factor(hw_r)
                * lateral_factor(quantum(curv_r, m_heavy)))

# ---------- output ----------
print(f"patch radius R = {R:.1f} nm")
print(f"barrier deficit D = {D:.3f} eV")
print(f"field = {field_MV_per_m:.1f} MV/m = {field_MV_per_m/100:.3f} MV/cm")
print(f"field as energy slope F = {F:.4f} eV/nm")
print(f"g = F R/D = {g:.4f} (no unit)")
print(f"g^(2/3) = {g**(2/3):.4f} (no unit)")
print(f"critical field D/R = {F_crit*1000:.1f} MV/m")
print(f"distance s from saddle to patch rim = {s:.3f} nm")
print(f"disc: saddle position = {z_disc:.3f} nm")
print(f"disc: field part of lowering = {F*z_disc:.4f} eV")
print(f"disc: patch part of lowering = {D*disc_axis(z_disc, R):.4f} eV")
print(f"disc: saddle lowering = {low_disc:.4f} eV = {low_disc*1000:.1f} meV")
print(f"dipole: saddle position = {z_dip:.3f} nm")
print(f"dipole: field part of lowering = {F*z_dip:.4f} eV")
print(f"dipole: patch part of lowering = {D*dipole(0, z_dip, R):.4f} eV")
print(f"dipole: saddle lowering = {low_dip:.4f} eV = {low_dip*1000:.1f} meV")
print(f"dipole excess = {(low_dip-low_disc)*1000:.2f} meV")
print(f"dipole excess relative to disc = {100*(low_dip/low_disc-1):.1f} %")
print(f"leading-order excess = {excess_leading*1000:.2f} meV")
print(f"dipole patch term at disc saddle = {D*dipole(0, z_disc, R):.4f} eV")
print(f"axial curvature of U = {curv_z*1000:.4f} meV/nm^2")
print(f"lateral curvature of U = {curv_r*1000:.4f} meV/nm^2")
print(f"temperature = {T:.0f} K, kT = {kT*1000:.2f} meV")
print(f"Boltzmann factor, dipole over disc = {boltzmann_error:.3f}")
print(f"relative permittivity (rough) = {eps_r:.1f}")
print(f"masses (rough) = {m_light:.2f} and {m_heavy:.2f} electron masses")
print(f"band bending (chosen) = {bending:.2f} eV")
print(f"donor density (depletion approximation) = {donors*1e-6:.3e} cm^-3")
print(f"depletion width = {width:.1f} nm")
print(f"band density of states N_c = {N_c*1e-6:.2e} cm^-3")
print(f"surrounding barrier = {barrier:.3f} eV")
print(f"barrier at saddle, ideal disc = {barrier-low_disc:.3f} eV")
print(f"electrons/donors at patch surface = {mobile_ratio:.1e}")
print(f"donor density / N_c = {donors/N_c:.1e}")
print(f"lowering with falling field = {low_bend*1000:.1f} meV")
print(f"change from falling field = {(low_bend-low_disc)*1000:.2f} meV")
print(f"image lowering of surroundings = {image_flat*1000:.1f} meV")
print(f"image lowering at saddle = {(low_image-low_disc)*1000:.2f} meV")
print(f"pass below surroundings, both effects = {contrast*1000:.1f} meV")
print(f"mean donors within z_s of saddle = {donors_near:.2f}")
print(f"rms donor potential at saddle = {scatter*1000:.1f} meV")
print(f"axial quantum, light mass = {hw_z*1000:.1f} meV")
print(f"lateral quantum, light mass = {hw_r*1000:.1f} meV")
print(f"quantum flux factor, heavy mass along z = {factor_heavy:.4f}")
print(f"quantum flux factor, light mass along z = {factor_light:.4f}")
print(f"breakdown field (rough) = {breakdown_MV_per_m:.0f} MV/m")
print(f"uniform field / breakdown field = {field_MV_per_m/breakdown_MV_per_m:.2f}")
print("done: every assertion held")
```

Running it gives:

```
patch radius R = 10.0 nm
barrier deficit D = 0.400 eV
field = 5.0 MV/m = 0.050 MV/cm
field as energy slope F = 0.0050 eV/nm
g = F R/D = 0.1250 (no unit)
g^(2/3) = 0.2500 (no unit)
critical field D/R = 40.0 MV/m
distance s from saddle to patch rim = 20.000 nm
disc: saddle position = 17.321 nm
disc: field part of lowering = 0.0866 eV
disc: patch part of lowering = 0.0536 eV
disc: saddle lowering = 0.1402 eV = 140.2 meV
dipole: saddle position = 20.000 nm
dipole: field part of lowering = 0.1000 eV
dipole: patch part of lowering = 0.0500 eV
dipole: saddle lowering = 0.1500 eV = 150.0 meV
dipole excess = 9.81 meV
dipole excess relative to disc = 7.0 %
leading-order excess = 9.38 meV
dipole patch term at disc saddle = 0.0667 eV
axial curvature of U = -0.6495 meV/nm^2
lateral curvature of U = 0.3248 meV/nm^2
temperature = 300 K, kT = 25.85 meV
Boltzmann factor, dipole over disc = 1.461
relative permittivity (rough) = 11.7
masses (rough) = 0.19 and 0.98 electron masses
band bending (chosen) = 0.65 eV
donor density (depletion approximation) = 1.243e+16 cm^-3
depletion width = 260.0 nm
band density of states N_c = 2.83e+19 cm^-3
surrounding barrier = 0.850 eV
barrier at saddle, ideal disc = 0.710 eV
electrons/donors at patch surface = 6.3e-05
donor density / N_c = 4.4e-04
lowering with falling field = 137.2 meV
change from falling field = -2.98 meV
image lowering of surroundings = 24.8 meV
image lowering at saddle = 1.77 meV
pass below surroundings, both effects = 114.2 meV
mean donors within z_s of saddle = 0.27
rms donor potential at saddle = 6.4 meV
axial quantum, light mass = 16.1 meV
lateral quantum, light mass = 11.4 meV
quantum flux factor, heavy mass along z = 0.9870
quantum flux factor, light mass along z = 1.0066
breakdown field (rough) = 30 MV/m
uniform field / breakdown field = 0.17
done: every assertion held
```
